**Bifluoride peak at the pKa of HF**

At fixed total fluoride F = a + f + 2b in an ideal buffered solution, the bifluoride concentration b has one maximum, at pH = pKa, for every association constant K = b/(af). Here a, f and b are the concentrations of HF, F⁻ and HF₂⁻. The program solves the fluoride balance numerically and asserts the peak's position, height, symmetry and single-peaked shape for K from 0.001 to 100 000 L/mol and F from 0.01 to 10 mol/L. The largest offset found from the pKa is 2.4 × 10⁻⁷ pH unit. For pKa 3.2, K = 4 L/mol and F = 1 mol/L, the peak holds 0.25 mol/L of each species. Further assertions cover the peak width, the NH₄F/HF recipe, the rule for extra fluoride species, the activity shift and the slope of a model etch rate. For the same K and F, the output shows that activity, estimated with a Davies equation, moves the peak to about pH 3.07, and that a trial HF dimer constant of 3 L/mol moves it to 3.62. The model etch rate, with HF given a trial weight of 0.25 per mole relative to HF₂⁻, is greatest at pH 2.74.

## Check in Python

```python
# RESULT UNDER TEST: at fixed total fluoride, [HF2-] has one maximum, at
# pH = pKa of HF, for every bifluoride association constant.
# Symbols: a=[HF], f=[F-], b=[HF2-], all mol/L; Ka=[H+]f/a; K=b/(a f);
# total F = a+f+2b; S=a+f; alpha=f/S; q=alpha(1-alpha).
# The direct side solves the mass balance numerically; the derived side uses
# closed formulas. Extra species (p,q,beta) have c=beta*a**p*f**q.
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.constants import R

PKA, K0, F0 = 3.2, 4.0, 1.0
LN10 = np.log(10.0)


def speciate(pH, K=K0, F=F0, extras=()):
    """Solve the fluoride balance for ln(a); return a, f, b."""
    ratio = 10.0 ** (pH - PKA)

    def residual(ln_a):
        a = np.exp(ln_a)
        f = ratio * a
        total = a + f + 2 * K * a * f
        for p, q, beta in extras:
            total += (p + q) * beta * a**p * f**q
        return np.log(total / F)

    a = np.exp(brentq(residual, -80.0, np.log(F), xtol=1e-14, rtol=1e-14))
    f = ratio * a
    return a, f, K * a * f


def find_peak(function, low=PKA - 2.7, high=PKA + 3.1):
    result = minimize_scalar(lambda x: -np.log(function(x)),
                             bounds=(low, high), method="bounded",
                             options={"xatol": 1e-8})
    assert result.success
    return result.x


def formula_b(pH, K, F):
    alpha = 1 / (1 + 10 ** (PKA - pH))
    q = alpha * (1 - alpha)
    S = 2 * F / (1 + np.sqrt(1 + 8 * K * q * F))
    return K * q * S**2


def formula_height(K, F):
    return (np.sqrt(1 + 2 * K * F) - 1) ** 2 / (4 * K)


# Peak position, height, single-peaked shape and symmetry over wide ranges.
# Position tolerance allows for the flat top of a numerically found maximum.
largest_offset = 0.0
for K in (1e-3, 0.04, 4.0, 400.0, 1e5):
    for F in (0.01, 1.0, 10.0):
        peak = find_peak(lambda x: speciate(x, K, F)[2])
        largest_offset = max(largest_offset, abs(peak - PKA))
        assert abs(peak - PKA) < 1e-4
        assert np.isclose(speciate(peak, K, F)[2], formula_height(K, F),
                          rtol=1e-7)
        left = [speciate(x, K, F)[2] for x in np.linspace(0.3, PKA, 18)]
        right = [speciate(x, K, F)[2] for x in np.linspace(PKA, 7.0, 18)]
        assert np.all(np.diff(left) > 0) and np.all(np.diff(right) < 0)
        for d in (0.3, 1.1, 2.4):
            lower = speciate(PKA - d, K, F)[2]
            upper = speciate(PKA + d, K, F)[2]
            assert np.isclose(lower, upper, rtol=1e-10)
            assert np.isclose(upper, formula_b(PKA + d, K, F), rtol=1e-10)

# Weak and strong association limits, from the direct solution.
assert np.isclose(speciate(PKA, 1e-5, F0)[2], 1e-5 * F0**2 / 4, rtol=1e-4)
assert np.isclose(speciate(PKA, 1e9, F0)[2], F0 / 2, rtol=1e-4)

a0, f0, b0 = speciate(PKA)


def half_range(fraction):
    b = fraction * formula_height(K0, F0)
    q = b / (K0 * (F0 - 2 * b) ** 2)
    return np.arccosh(1 / (2 * q) - 1) / LN10


ranges = {}
for fraction in (0.9, 0.5):
    direct = brentq(lambda d: speciate(PKA + d)[2] - fraction * b0, 0.01, 4)
    ranges[fraction] = half_range(fraction)
    assert np.isclose(direct, ranges[fraction], atol=1e-9)

# NH4F/HF recipe from charge balance; ammonia formation is negligible here.
KW = 1e-14


def mix_pH(salt):
    def charge(pH):
        h = 10.0 ** (-pH)
        _, f, b = speciate(pH)
        return salt + h - f - b - KW / h
    return brentq(charge, 1.0, 8.0, xtol=1e-13)


h_peak = 10.0 ** (-PKA)
salt_peak = F0 / 2 - h_peak + KW / h_peak
assert abs(mix_pH(salt_peak) - PKA) < 1e-9
equal_mix_pH = mix_pH(F0 / 2)

# Extra fluoride species: check the balance rule at the direct maximum.
dimer_constant = 3.0
triple_step = 0.5
cases = {"dimer": (2, 0, dimer_constant),
         "triple": (2, 1, triple_step * K0),
         "balanced": (2, 2, 5.0)}
extra_peaks = {}
for name, species in cases.items():
    peak = find_peak(lambda x: speciate(x, extras=(species,))[2])
    a, f, b = speciate(peak, extras=(species,))
    p, q, beta = species
    amount = beta * a**p * f**q
    assert np.isclose(f - a, (p + q) * (p - q) * amount, atol=2e-5)
    extra_peaks[name] = peak
assert extra_peaks["dimer"] > PKA + 0.01
assert extra_peaks["triple"] > PKA + 0.01
assert abs(extra_peaks["balanced"] - PKA) < 1e-4


# Activity effect: monovalent cations balance F- and HF2-.
def log_gamma(ionic):
    root = np.sqrt(ionic)
    return -0.509 * (root / (1 + root) - 0.3 * ionic)


def active_b(pH):
    lg = -0.1
    for _ in range(60):
        _, f, b = speciate(pH - lg)
        new = log_gamma(f + b)
        if abs(new - lg) < 1e-14:
            break
        lg = new
    assert abs(new - lg) < 1e-12
    return speciate(pH - new)[2]


ionic_peak = F0 / 2
activity_peak = find_peak(active_b, 2.3, 4.2)
assert abs(activity_peak - (PKA + log_gamma(ionic_peak))) < 1e-4

# Model etch rate: HF contributes rho times as much per mole as HF2-.
rho = 0.25


def etch_signal(pH):
    a, _, b = speciate(pH)
    return b + rho * a


step = 1e-4
slope = (etch_signal(PKA + step) - etch_signal(PKA - step)) / (2 * step)
assert np.isclose(slope, -rho * (a0 + f0) * LN10 / 4, rtol=1e-6)
etch_peak = find_peak(etch_signal, 0.5, 5.0)
assert etch_peak < PKA - 0.01
assert etch_signal(etch_peak) > max(etch_signal(0.5), etch_signal(PKA))
etch_gain = etch_signal(etch_peak) / etch_signal(PKA) - 1

# Warming, with a rough constant enthalpy of HF dissociation.
enthalpy, T1, T2 = -13e3, 298.15, 308.15
warm_shift = enthalpy / (R * LN10) * (1 / T2 - 1 / T1)
integrated = quad(lambda T: -enthalpy / (R * T**2 * LN10), T1, T2)[0]
assert np.isclose(warm_shift, integrated, rtol=1e-10)

# Dissolved oxide: one face of each wafer, six F atoms bound per Si atom.
wafers, bath_L, film_nm, diameter_cm = 25, 20.0, 100.0, 30.0
density, molar_mass = 2.2, 60.08
volume_cm3 = wafers * np.pi * diameter_cm**2 / 4 * film_nm * 1e-7
silicon = volume_cm3 * density / molar_mass / bath_L
bound_F = 6 * silicon
loaded_b = speciate(PKA, F=F0 - bound_F)[2]
assert np.isclose(loaded_b, formula_height(K0, F0 - bound_F), rtol=1e-10)
assert loaded_b < b0

print(f"pKa of HF (model): {PKA:.2f}")
print(f"association constant K: {K0:.2f} L/mol")
print(f"total fluoride F: {F0:.2f} mol/L")
print(f"largest peak offset, all K and F: {largest_offset:.1e} pH")
print(f"peak [HF]: {a0:.4f} mol/L")
print(f"peak [F-]: {f0:.4f} mol/L")
print(f"peak [HF2-]: {b0:.4f} mol/L")
print(f"fluoride held in HF2- at peak: {200*b0/F0:.1f} %")
for pH in (1.2, 2.2, 3.2, 4.2, 5.2):
    a, f, b = speciate(pH)
    print(f"pH {pH:.1f}: HF {a:.4f}, F- {f:.4f}, HF2- {b:.4f} mol/L")
for K in (0.04, 4.0, 400.0):
    peak = find_peak(lambda x: speciate(x, K)[2])
    height = speciate(peak, K)[2]
    print(f"K {K:g} L/mol: peak pH {peak:.3f}, HF2- {height:.5f} mol/L")
print(f"half-range at 90% of peak: {ranges[0.9]:.3f} pH")
print(f"half-range at 50% of peak: {ranges[0.5]:.3f} pH")
print(f"NH4F needed at peak: {salt_peak:.5f} mol/L")
print(f"HF added at peak: {F0-salt_peak:.5f} mol/L")
print(f"pH of equal-mole mixture: {equal_mix_pH:.4f}")
print(f"ionic strength at peak: {ionic_peak:.3f} mol/L")
print(f"Davies activity coefficient: {10**log_gamma(ionic_peak):.3f}")
print(f"peak pH with activities: {activity_peak:.3f}")
print(f"trial HF dimer constant: {dimer_constant:.2f} L/mol")
print(f"peak pH with HF dimers: {extra_peaks['dimer']:.3f}")
print(f"trial HF2- + HF constant: {triple_step:.2f} L/mol")
print(f"peak pH with H2F3-: {extra_peaks['triple']:.3f}")
print(f"peak pH, balanced test species: {extra_peaks['balanced']:.3f}")
print(f"rough dissociation enthalpy: {enthalpy/1000:.1f} kJ/mol")
print(f"warming from {T1:.2f} K to {T2:.2f} K")
print(f"peak shift on warming: {warm_shift:+.3f} pH")
print(f"HF/HF2- etch weight rho: {rho:.2f}")
print(f"etch-signal slope at pKa: {slope:.4f} mol/L per pH")
print(f"pH of fastest model etch: {etch_peak:.3f}")
print(f"etch gain over pH=pKa: {100*etch_gain:.2f} %")
print(f"wafers: {wafers}; diameter: {diameter_cm:.0f} cm")
print(f"oxide removed, one face: {film_nm:.0f} nm")
print(f"bath volume: {bath_L:.0f} L")
print(f"oxide density: {density:.2f} g/cm3")
print(f"silica molar mass: {molar_mass:.2f} g/mol")
print(f"dissolved silicon: {1000*silicon:.3f} mmol/L")
print(f"fluoride bound to silicon: {1000*bound_F:.3f} mmol/L")
print(f"loss of peak HF2-: {100*(1-loaded_b/b0):.3f} %")
print("all assertions hold")
```

Printed output:

```
pKa of HF (model): 3.20
association constant K: 4.00 L/mol
total fluoride F: 1.00 mol/L
largest peak offset, all K and F: 2.4e-07 pH
peak [HF]: 0.2500 mol/L
peak [F-]: 0.2500 mol/L
peak [HF2-]: 0.2500 mol/L
fluoride held in HF2- at peak: 50.0 %
pH 1.2: HF 0.9227, F- 0.0092, HF2- 0.0341 mol/L
pH 2.2: HF 0.6250, F- 0.0625, HF2- 0.1562 mol/L
pH 3.2: HF 0.2500, F- 0.2500, HF2- 0.2500 mol/L
pH 4.2: HF 0.0625, F- 0.6250, HF2- 0.1562 mol/L
pH 5.2: HF 0.0092, F- 0.9227, HF2- 0.0341 mol/L
K 0.04 L/mol: peak pH 3.200, HF2- 0.00962 mol/L
K 4 L/mol: peak pH 3.200, HF2- 0.25000 mol/L
K 400 L/mol: peak pH 3.200, HF2- 0.46587 mol/L
half-range at 90% of peak: 0.484 pH
half-range at 50% of peak: 1.202 pH
NH4F needed at peak: 0.49937 mol/L
HF added at peak: 0.50063 mol/L
pH of equal-mole mixture: 3.2022
ionic strength at peak: 0.500 mol/L
Davies activity coefficient: 0.734
peak pH with activities: 3.066
trial HF dimer constant: 3.00 L/mol
peak pH with HF dimers: 3.621
trial HF2- + HF constant: 0.50 L/mol
peak pH with H2F3-: 3.326
peak pH, balanced test species: 3.200
rough dissociation enthalpy: -13.0 kJ/mol
warming from 298.15 K to 308.15 K
peak shift on warming: +0.074 pH
HF/HF2- etch weight rho: 0.25
etch-signal slope at pKa: -0.0720 mol/L per pH
pH of fastest model etch: 2.739
etch gain over pH=pKa: 5.15 %
wafers: 25; diameter: 30 cm
oxide removed, one face: 100 nm
bath volume: 20 L
oxide density: 2.20 g/cm3
silica molar mass: 60.08 g/mol
dissolved silicon: 0.324 mmol/L
fluoride bound to silicon: 1.941 mmol/L
loss of peak HF2-: 0.259 %
all assertions hold
```
